**Piezoelectric mobility of nondegenerate electrons in a cubic crystal**

The program tests $\mu=\frac{4\sqrt2}{3\sqrt\pi}\,\varepsilon\hbar^2/[eK^2m^{3/2}(kT)^{1/2}]$ in Gaussian units, where $\varepsilon$ is the static dielectric constant, $m$ the band mass, $e$ the elementary charge and $kT$ the thermal energy. The coupling constant $K^2=(4\pi/\varepsilon)\langle\mathbf b\cdot\Gamma^{-1}\mathbf b\rangle$ averages the piezoelectric vector $\mathbf b$ and the elastic matrix $\Gamma$ over phonon directions. It asserts Gauss's law for the potential symbolically, the isotropic angular average, the stiffening formula, and the equality of the average over electron pairs with the spherical average. It also asserts that a variational solution of the inelastic Boltzmann equation reproduces the mobility within 0.1% and the exponent $-1/2$ within 0.001 when the sound speed is small. For rough GaAs parameters at 40 K the output gives $K^2=2.28\times10^{-3}$ and $\mu=1.31\times10^6$ cm²/Vs. Phonon energies, higher angular harmonics of the electron distribution, stiffening and screening each change this mobility by less than 0.5%. Deformation-potential scattering lowers the acoustic mobility to $8.4\times10^5$ cm²/Vs, and the optical-phonon estimate is far below the piezoelectric limit at 300 K.

## Numerical check

```python
"""Piezoelectric acoustic-phonon mobility of nondegenerate electrons.

Result under test (Gaussian units):
  mu = 4 sqrt(2)/(3 sqrt(pi)) * eps hbar^2 / (e K2 m^(3/2) sqrt(kT))
  K2 = (4 pi/eps) < b . Gamma^-1 . b >   (average over phonon directions)
eps: static dielectric constant; m: band mass; e: elementary charge;
b_l = e_ikl n_i n_k: piezoelectric vector for phonon direction n;
Gamma: Christoffel stiffness matrix, eigenvalues density*velocity^2.
The formula is compared with a variational solution of the linearized
Boltzmann equation that keeps phonon energies and Planck occupations.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import gamma

# ---------- constants: Gaussian (cgs) ----------
HBAR = sc.hbar * 1e7
KB = sc.k * 1e7
ESU = sc.e * sc.c * 10            # statcoulomb
STATVOLT = sc.c * 1e-6            # volts in one statvolt
EV = sc.e * 1e7                   # erg

# ---------- example: rough typical GaAs values ----------
MASS_RATIO, EPS, EPS_INF = 0.067, 12.9, 10.9
E14_SI = 0.16                     # C/m^2, magnitude
C11, C12, C44 = 119e10, 54e10, 60e10   # dyn/cm^2
DENSITY = 5.3                     # g/cm^3
DEFORMATION_EV, LO_EV = 7.0, 0.036
N_EL = 1e13                       # cm^-3, also ionized donors
T0 = 40.0                         # K
M = MASS_RATIO * sc.m_e * 1e3
E14 = E14_SI * sc.c * 10 / 1e4    # statC/cm^2


def gauss(lo, hi, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (hi - lo) * x + 0.5 * (hi + lo), 0.5 * (hi - lo) * w


def sphere(count):
    """Directions and weights (sum of weights = 1)."""
    c, w = gauss(-1, 1, count)
    p = (np.arange(2 * count) + 0.5) * np.pi / count
    c2, p2 = np.meshgrid(c, p, indexing="ij")
    s2 = np.sqrt(1 - c2**2)
    n = np.stack([s2 * np.cos(p2), s2 * np.sin(p2), c2], -1)
    weights = np.repeat(w / 2, 2 * count) / (2 * count)
    return n.reshape(-1, 3), weights


def perpendicular_frame(n):
    helper = np.where(np.abs(n[:, 2:3]) < 0.8, [[0., 0., 1.]], [[1., 0., 0.]])
    a = np.cross(n, helper)
    a /= np.linalg.norm(a, axis=1)[:, None]
    return a, np.cross(n, a)


def piezo_vector(n):
    """b/e14 for zincblende."""
    x, y, z = n[..., 0], n[..., 1], n[..., 2]
    return 2 * np.stack([y * z, z * x, x * y], -1)


def mode_sum(n, c11, c12, c44, stiffening=0.0):
    """Sum over the three elastic modes of (b.xi)^2/(rho v^2), b in e14."""
    b = piezo_vector(n)
    mat = (c12 + c44) * n[..., :, None] * n[..., None, :]
    for i in range(3):
        mat[..., i, i] = c44 + (c11 - c44) * n[..., i]**2
    mat = mat + stiffening * b[..., :, None] * b[..., None, :]
    value, vector = np.linalg.eigh(mat)
    projection = np.einsum("...i,...ij->...j", b, vector)
    return np.sum(projection**2 / value, axis=-1)


# ---------- test: potential obeys Gauss's law ----------
r = sp.symbols("x y z", real=True)
eps_s, e14_s = sp.symbols("eps e14", positive=True)
xi = sp.symbols("xi1:4", real=True)
wave = (1, 2, 3)
phase = sum(a * b for a, b in zip(wave, r))
disp = [a * sp.cos(phase) for a in xi]


def e_tensor(i, k, l):
    return e14_s * abs(sp.LeviCivita(i, k, l))


pol = [sum(e_tensor(i, k, l) * (sp.diff(disp[l], r[k])
       + sp.diff(disp[k], r[l])) / 2
       for k in range(3) for l in range(3)) for i in range(3)]
b_sym = [2 * e14_s * wave[(l + 1) % 3] * wave[(l + 2) % 3]
         / sp.Integer(14) for l in range(3)]
phi = 4 * sp.pi / eps_s * sum(a * b for a, b in zip(b_sym, disp))
div_d = sum(sp.diff(-eps_s * sp.diff(phi, r[i]) + 4 * sp.pi * pol[i], r[i])
            for i in range(3))
assert sp.simplify(sp.expand(div_d)) == 0

# ---------- angular averages ----------
dirs, wts = sphere(24)
iso = wts @ mode_sum(dirs, C11, C11 - 2 * C44, C44)
assert abs(iso / (12 / (35 * C11) + 16 / (35 * C44)) - 1) < 1e-10
strength = mode_sum(dirs, C11, C12, C44)
mean_strength = wts @ strength
kappa = 4 * np.pi * E14**2 / EPS * strength
K2 = wts @ kappa
C_L = (3 * C11 + 2 * C12 + 4 * C44) / 5
C_T = (C11 - C12 + 3 * C44) / 5
part_l, part_t = 12 / (35 * C_L), 16 / (35 * C_T)
K2_pure = 4 * np.pi * E14**2 / EPS * (part_l + part_t)
stiff = 4 * np.pi * E14**2 / EPS
kappa_stiff = stiff * mode_sum(dirs, C11, C12, C44, stiff)
assert np.allclose(kappa_stiff, kappa / (1 + kappa), rtol=1e-9, atol=1e-14)
K2_stiff = wts @ kappa_stiff

# ---------- test: elastic pairs k,k' sample q directions uniformly ----------
k_dir, k_w = sphere(10)
ax1, ax2 = perpendicular_frame(k_dir)
cos_t, cos_w = gauss(-1, 1, 24)
az = 2 * np.pi * (np.arange(24) + 0.5) / 24
sin_t = np.sqrt(1 - cos_t**2)
k_new = (k_dir[:, None, None, :] * cos_t[None, :, None, None]
         + sin_t[None, :, None, None]
         * (ax1[:, None, None, :] * np.cos(az)[None, None, :, None]
            + ax2[:, None, None, :] * np.sin(az)[None, None, :, None]))
q_vec = k_new - k_dir[:, None, None, :]
q_sq = np.sum(q_vec**2, -1)
kernel = mode_sum(q_vec / np.sqrt(q_sq)[..., None], C11, C12, C44) / q_sq
transport = 2 * kernel * (1 - cos_t)[None, :, None]
pair_mean = np.einsum("i,j,ijk->", k_w, cos_w / 2, transport) / 24
assert abs(pair_mean / mean_strength - 1) < 1e-3


# ---------- higher angular harmonics of the distribution ----------
def harmonic_gain(coupling, count):
    """Mobility with `count` cubic trial functions over first-harmonic one."""
    t1, t2 = perpendicular_frame(dirs)
    half, half_w = gauss(0, 1, 10)       # q/(2k)
    angles = 2 * np.pi * (np.arange(12) + 0.5) / 12

    def trial(v):
        x, y, z = v[..., 0], v[..., 1], v[..., 2]
        return np.stack([z, z**3, z**5, z * x**2 * y**2][:count])
    matrix = np.zeros((count, count))
    for s, w in zip(half, half_w):
        for a in angles:
            side = np.sqrt(1 - s * s) * (np.cos(a) * t1 + np.sin(a) * t2)
            diff = trial(side + s * dirs) - trial(side - s * dirs)
            matrix += (diff * (wts * coupling)) @ diff.T * w / (2 * s * 12)
    drive = trial(dirs) @ (wts * dirs[:, 2])
    return (drive @ np.linalg.solve(matrix, drive)
            / (drive[0]**2 / matrix[0, 0]))


assert abs(harmonic_gain(np.ones(len(dirs)), 4) - 1) < 1e-8
gain2 = harmonic_gain(strength, 2)
gain4 = harmonic_gain(strength, 4)


# ---------- inelastic Boltzmann equation, units hbar = m = 1 ----------
def boltzmann_mobility(theta, channels):
    """mu/e at thermal energy theta.

    channels: (g, sound speed, p); squared coupling/stiffness is g*q**p.
    Trial deviations are k_z*k**j; only absorption pairs are summed,
    each pair also representing the reverse emission.
    """
    powers = np.arange(-1, 4)
    size = len(powers)
    matrix = np.zeros((size, size))
    top = 10 * np.sqrt(theta)
    for g, s, p in channels:
        for lo, hi, count in ((0, s, 16), (s, top, 100)):
            for k, wk in zip(*gauss(lo, hi, count)):
                q, wq = gauss(max(0.0, 2 * (s - k)), 2 * (s + k), 48)
                k2 = np.sqrt(k * k + 2 * s * q)
                dot = (k * k + k2 * k2 - q * q) / 2
                a = np.array([np.full_like(q, k**float(j)) for j in powers])
                b = np.array([k2**float(j) for j in powers])
                weight = (wk * wq * k * np.exp(-k * k / (2 * theta)) * g
                          * q**p * s / np.expm1(s * q / theta)
                          / (8 * np.pi**3) / 3)
                cross = (a * (weight * dot)) @ b.T
                matrix += ((a * (weight * k * k)) @ a.T
                           + (b * (weight * k2 * k2)) @ b.T
                           - cross - cross.T)
    k, wk = gauss(0, top, 120)
    f0 = np.exp(-k * k / (2 * theta))
    drive = np.array([np.sum(wk * f0 * k**(4.0 + j)) for j in powers])
    drive /= 6 * np.pi**2
    number = np.sum(wk * f0 * k * k) / (2 * np.pi**2)
    return drive @ np.linalg.solve(matrix, drive) / (theta * number)


def piezo_mobility(temp, k2=K2):
    """Closed formula, returned in cm^2/Vs."""
    value = (4 * np.sqrt(2) / (3 * np.sqrt(np.pi)) * EPS * HBAR**2
             / (ESU * k2 * M**1.5 * np.sqrt(KB * temp)))
    return value / STATVOLT


# SI route to the reduced couplings at T0
m_si = MASS_RATIO * sc.m_e
kt_si = sc.k * T0
length = sc.hbar / np.sqrt(m_si * kt_si)
speed = np.sqrt(kt_si / m_si)
k2_si = E14_SI**2 * mean_strength * 10 / (sc.epsilon_0 * EPS)
g_piezo = k2_si * sc.e**2 / (sc.epsilon_0 * EPS) / (kt_si * length)
to_cm2 = sc.e / m_si * sc.hbar / kt_si * 1e4
slow = [(g_piezo, 1e-3, 0)]
mu_slow = boltzmann_mobility(1.0, slow) * to_cm2
assert abs(mu_slow / piezo_mobility(T0) - 1) < 1e-3
slope_slow = np.log(boltzmann_mobility(2.0, slow)
                    / boltzmann_mobility(0.5, slow)) / np.log(4)
assert abs(slope_slow + 0.5) < 1e-3

v_l, v_t = np.sqrt(C_L / DENSITY), np.sqrt(C_T / DENSITY)   # cm/s
s_l, s_t = v_l / 100 / speed, v_t / 100 / speed
share_l = part_l / (part_l + part_t)
real = [(g_piezo * share_l, s_l, 0), (g_piezo * (1 - share_l), s_t, 0)]
mu_inelastic = boltzmann_mobility(1.0, real) * to_cm2
slope_real = np.log(boltzmann_mobility(2.0, real)
                    / boltzmann_mobility(0.5, real)) / np.log(4)
g_def = ((DEFORMATION_EV * sc.e)**2 / (C_L / 10)) / (kt_si * length**3)
deform = [(g_def, s_l, 2)]
mu_def = {t: boltzmann_mobility(t / T0, deform) * to_cm2
          for t in (T0, 77.0, 300.0)}
mu_acoustic = boltzmann_mobility(1.0, real + deform) * to_cm2


# ---------- sizes of other neglected effects ----------
def thermal_k(temp):
    return np.sqrt(2 * M * KB * temp) / HBAR


def screening_sq(temp):
    return 4 * np.pi * N_EL * ESU**2 / (EPS * KB * temp)


def screen_factor(a):
    return 1 - 2 * a * np.log1p(1 / a) + a / (1 + a)


assert abs(screen_factor(0.1)
           - quad(lambda u: (u / (u + 0.1))**2, 0, 1)[0]) < 1e-9
beta = screening_sq(T0) / (4 * thermal_k(T0)**2)
screen_gain = quad(lambda x: x**2 * np.exp(-x) / screen_factor(beta / x),
                   1e-6, 40)[0] / 2


def impurity_rate(x, temp):
    """Born momentum-relaxation rate on screened charges, energy x*kT."""
    k = thermal_k(temp) * np.sqrt(x)
    b = 4 * k * k / screening_sq(temp)
    angular = (np.log1p(b) - b / (1 + b)) / (4 * k**4)
    amp = 2 * M * ESU**2 / (EPS * HBAR**2)
    return N_EL * HBAR * k / M * 2 * np.pi * amp**2 * angular


k_t, q_s = thermal_k(T0), screening_sq(T0)
direct = quad(lambda y: y / (2 * y + q_s / k_t**2)**2, 0, 2,
              points=[1e-4, 1e-2], limit=200)[0] / k_t**4
amp0 = 2 * M * ESU**2 / (EPS * HBAR**2)
assert abs(N_EL * HBAR * k_t / M * 2 * np.pi * amp0**2 * direct
           / impurity_rate(1.0, T0) - 1) < 1e-6


def impurity_mobility(temp):
    mean = quad(lambda x: x**1.5 * np.exp(-x) / impurity_rate(x, temp),
                1e-4, 40, limit=200)[0] / gamma(2.5)
    return ESU * mean / M / STATVOLT


omega_lo = LO_EV * EV / HBAR
delta_inv = 1 / EPS_INF - 1 / EPS


def optical_rate(temp):
    """Polar optical absorption rate at electron energy kT."""
    k = thermal_k(temp)
    k_f = np.sqrt(k * k + 2 * M * omega_lo / HBAR)
    occ = 1 / np.expm1(LO_EV * EV / (KB * temp))
    return (ESU**2 * omega_lo * delta_inv * occ * M / (HBAR**2 * k)
            * np.log((k_f + k) / (k_f - k)))


k_f0 = np.sqrt(k_t**2 + 2 * M * omega_lo / HBAR)
mean_inv_q2 = quad(lambda c: 0.5 / (1 + (k_f0 / k_t)**2
                   - 2 * c * k_f0 / k_t), -1, 1)[0] / k_t**2
golden = (2 * np.pi / HBAR * 2 * np.pi * ESU**2 * HBAR * omega_lo * delta_inv
          / np.expm1(LO_EV * EV / (KB * T0))
          * M * k_f0 / (2 * np.pi**2 * HBAR**2) * mean_inv_q2)
assert abs(golden / optical_rate(T0) - 1) < 1e-8


def optical_mobility(temp):
    return ESU / (M * optical_rate(temp)) / STATVOLT


mu0 = piezo_mobility(T0)
mu_imp, mu_opt = impurity_mobility(T0), optical_mobility(T0)
assert mu0 < min(mu_def[T0], mu_imp, mu_opt)
tau_t = EPS * HBAR**3 * k_t / (2 * ESU**2 * K2 * M * KB * T0)
tau_mean = tau_t * 8 / (3 * np.sqrt(np.pi))
assert abs(ESU * tau_mean / M / STATVOLT / mu_slow - 1) < 1e-3
n_c = 2 * (M * KB * T0 / (2 * np.pi * HBAR**2))**1.5

# ---------- output ----------
print(f"band mass / electron mass: {MASS_RATIO}")
print(f"static, high-frequency dielectric constant: {EPS}, {EPS_INF}")
print(f"|e14|: {E14_SI} C/m^2 = {E14:.3e} statC/cm^2")
print(f"C11, C12, C44: {C11/1e10:.0f}, {C12/1e10:.0f}, {C44/1e10:.0f} GPa")
print(f"density: {DENSITY} g/cm^3")
print(f"electrons = ionized donors: {N_EL:.1e} cm^-3")
print(f"deformation potential: {DEFORMATION_EV} eV")
print(f"LO phonon energy: {LO_EV*1e3:.0f} meV")
print(f"temperature: {T0:.0f} K, kT = {KB*T0/EV*1e3:.3f} meV")
print(f"averaged c_L, c_T: {C_L/1e10:.1f}, {C_T/1e10:.1f} GPa")
print(f"sound speeds LA, TA: {v_l/1e5:.2f}, {v_t/1e5:.2f} km/s")
print(f"K2 from true elastic modes: {K2:.4e}")
print(f"K2 from pure LA/TA modes: {K2_pure:.4e}")
print(f"LA share of pure-mode K2: {share_l:.3f}")
print(f"largest directional kappa on grid: {kappa.max():.3e}")
print(f"K2 with piezoelectric stiffening: {K2_stiff:.4e}")
print(f"pair average / spherical average: {pair_mean/mean_strength:.6f}")
print(f"electron wave number at E=kT: {k_t/1e7:.4f} nm^-1")
print(f"tau at E=kT: {tau_t*1e12:.2f} ps")
print(f"transport-averaged tau: {tau_mean*1e12:.2f} ps")
print(f"hbar/(mean tau * kT): {HBAR/(tau_mean*KB*T0):.2e}")
for temp in (20.0, 40.0, 77.0, 300.0):
    print(f"piezo mobility {temp:.0f} K: {piezo_mobility(temp):.3e} cm^2/Vs")
print(f"Boltzmann, slow-sound limit, 40 K: {mu_slow:.4e} cm^2/Vs")
print(f"exponent, slow-sound limit: {slope_slow:.5f}")
print(f"Boltzmann, real sound speeds, 40 K: {mu_inelastic:.4e} cm^2/Vs")
print(f"inelastic / formula mobility: {mu_inelastic/mu0:.5f}")
print(f"exponent 20-80 K, real sound: {slope_real:.5f}")
print(f"phonon energy/kT at q=2k, LA: {HBAR*v_l*2*k_t/(KB*T0):.3f}")
print(f"phonon energy/kT at q=2k, TA: {HBAR*v_t*2*k_t/(KB*T0):.3f}")
print(f"anisotropy gain, 2 trial functions: {gain2:.5f}")
print(f"anisotropy gain, 4 trial functions: {gain4:.5f}")
print(f"screening length 40 K: {1e7/np.sqrt(q_s):.0f} nm")
print(f"screening mobility gain 40 K: {screen_gain:.5f}")
print(f"n / effective density of states: {N_EL/n_c:.2e}")
for temp in (T0, 77.0, 300.0):
    print(f"deformation mobility {temp:.0f} K: {mu_def[temp]:.2e} cm^2/Vs")
print(f"piezo + deformation, 40 K: {mu_acoustic:.3e} cm^2/Vs")
print(f"impurity mobility (Born) 40 K: {mu_imp:.2e} cm^2/Vs")
for temp in (T0, 77.0, 300.0):
    print(f"optical estimate {temp:.0f} K: {optical_mobility(temp):.2e} cm^2/Vs")
print(f"field where drift = TA speed, 40 K: {v_t/mu0:.3f} V/cm")
print("success")
```

It prints:

```
band mass / electron mass: 0.067
static, high-frequency dielectric constant: 12.9, 10.9
|e14|: 0.16 C/m^2 = 4.797e+04 statC/cm^2
C11, C12, C44: 119, 54, 60 GPa
density: 5.3 g/cm^3
electrons = ionized donors: 1.0e+13 cm^-3
deformation potential: 7.0 eV
LO phonon energy: 36 meV
temperature: 40 K, kT = 3.447 meV
averaged c_L, c_T: 141.0, 49.0 GPa
sound speeds LA, TA: 5.16, 3.04 km/s
K2 from true elastic modes: 2.2781e-03
K2 from pure LA/TA modes: 2.6360e-03
LA share of pure-mode K2: 0.207
largest directional kappa on grid: 3.679e-03
K2 with piezoelectric stiffening: 2.2722e-03
pair average / spherical average: 1.000000
electron wave number at E=kT: 0.0779 nm^-1
tau at E=kT: 33.25 ps
transport-averaged tau: 50.02 ps
hbar/(mean tau * kT): 3.82e-03
piezo mobility 20 K: 1.857e+06 cm^2/Vs
piezo mobility 40 K: 1.313e+06 cm^2/Vs
piezo mobility 77 K: 9.464e+05 cm^2/Vs
piezo mobility 300 K: 4.794e+05 cm^2/Vs
Boltzmann, slow-sound limit, 40 K: 1.3130e+06 cm^2/Vs
exponent, slow-sound limit: -0.50000
Boltzmann, real sound speeds, 40 K: 1.3135e+06 cm^2/Vs
inelastic / formula mobility: 1.00036
exponent 20-80 K, real sound: -0.50039
phonon energy/kT at q=2k, LA: 0.153
phonon energy/kT at q=2k, TA: 0.090
anisotropy gain, 2 trial functions: 1.00130
anisotropy gain, 4 trial functions: 1.00181
screening length 40 K: 496 nm
screening mobility gain 40 K: 1.00145
n / effective density of states: 4.72e-04
deformation mobility 40 K: 3.12e+06 cm^2/Vs
deformation mobility 77 K: 1.17e+06 cm^2/Vs
deformation mobility 300 K: 1.51e+05 cm^2/Vs
piezo + deformation, 40 K: 8.414e+05 cm^2/Vs
impurity mobility (Born) 40 K: 6.00e+06 cm^2/Vs
optical estimate 40 K: 1.17e+08 cm^2/Vs
optical estimate 77 K: 7.80e+05 cm^2/Vs
optical estimate 300 K: 1.12e+04 cm^2/Vs
field where drift = TA speed, 40 K: 0.232 V/cm
success
```
